**Orbital order from Fock exchange in a ferromagnetic eg plane**

The program tests that staggered orbital polarization m opens a gap √3Δ with Δ = Im, as long as Δ ≤ 2√3t. Here t is the hopping along a bond and I is the total orbital coupling from electrons and shared oxygens. For a free Mn³⁺ ion it asserts that the Hartree and Fock coefficients computed from density matrices equal −2J and U − J, where U and J are Coulomb integrals of the eg orbitals. It also asserts the lattice coupling on a small cluster, the four-band spectrum against diagonalization, and the logarithmic law for weak coupling. Mean-field runs from random orbital states lose their polarization with PBE; with PBE0 the lowest-energy run reaches the staggered pattern. For the chosen model parameters and relaxed oxygens, the PBE gap is zero for any physical purpose and the PBE0 gap is 0.0795 hartree (2.16 eV). A zero-temperature scan with third-neighbour hopping finds the PBE metal below all sampled ordered states, while the PBE0 order keeps its gap.

## Program and output

```python
"""
Result under test: in a ferromagnetic eg plane with one electron per site,
Fock exchange drives staggered orbital order tau_x = +-m with gap sqrt(3)*Delta,
Delta = I*m, while a semilocal functional leaves a metal.
I: total orbital coupling (energy per site = -I*m^2); t: hopping along a bond;
tau: orbital pseudospin, z = (3z2-r2) against (x2-y2), x = their real mixture;
U, U', J: Coulomb integrals of the two eg orbitals; g, K: oxygen coupling, spring.
Energies are in hartree, lengths in bohr; band functions use t as energy unit.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.special import expit
from pyscf import gto, dft, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
HARTREE_K = physical_constants["hartree-kelvin relationship"][0]
BOHR_ANGSTROM = physical_constants["Bohr radius"][0] * 1e10

hopping = 0.02
d_weight_squared = 0.5
spring = 0.1
oxygen_coupling = 0.025
thermal_energy = 0.001
third_hopping = 0.05          # in units of the hopping

# ---------- Mn3+ ion: orbital dependence of each energy term ----------
mol = gto.M(atom="Mn 0 0 0", charge=3, spin=4, basis="def2-tzvp", verbose=0)
ion = dft.UKS(mol)
ion.xc = "pbe,pbe"
ion.chkfile = None


def spherical_occupation(mo_energy=None, mo_coeff=None):
    """Nine closed-shell orbitals per spin; four up electrons spread over 3d."""
    occupation = np.zeros_like(np.asarray(mo_energy))
    up, down = np.argsort(mo_energy[0]), np.argsort(mo_energy[1])
    occupation[0, up[:9]] = 1.0
    occupation[0, up[9:14]] = 0.8
    occupation[1, down[:9]] = 1.0
    return occupation


ion.get_occ = spherical_occupation
ion.kernel()
assert ion.converged

d_index = [[] for _ in range(5)]      # order: xy, yz, z2, xz, x2-y2
ao_start = mol.ao_loc_nr()
for shell in range(mol.nbas):
    if mol.bas_angular(shell) == 2:
        for c in range(mol.bas_nctr(shell)):
            for comp in range(5):
                d_index[comp].append(ao_start[shell] + 5 * c + comp)
overlap = mol.intor("int1e_ovlp")
up_order = np.argsort(ion.mo_energy[0])
d_space = ion.mo_coeff[0][:, up_order[9:14]]
radial = np.linalg.svd(d_space[d_index[2]])[0][:, 0]
d_orbital = []
for comp in range(5):
    vector = np.zeros(mol.nao)
    vector[d_index[comp]] = radial
    vector /= np.sqrt(vector @ overlap @ vector)
    assert abs(np.linalg.norm(d_space.T @ overlap @ vector) - 1) < 1e-3
    d_orbital.append(vector)
orb_a, orb_b = d_orbital[2], d_orbital[4]

core_up = ion.mo_coeff[0][:, up_order[:9]]
core_down = ion.mo_coeff[1][:, np.argsort(ion.mo_energy[1])[:9]]
density_down = core_down @ core_down.T
density_fixed = core_up @ core_up.T + sum(
    np.outer(d_orbital[c], d_orbital[c]) for c in (0, 1, 3))


def density_up(tau_x, tau_z):
    mixed = np.outer(orb_a, orb_b)
    return (density_fixed + (0.5 + tau_z) * np.outer(orb_a, orb_a)
            + (0.5 - tau_z) * np.outer(orb_b, orb_b)
            + tau_x * (mixed + mixed.T))


def hartree_energy(tau_x, tau_z):
    total = density_up(tau_x, tau_z) + density_down
    return 0.5 * np.sum(total * scf.hf.get_jk(mol, total)[0])


def fock_energy(tau_x, tau_z):
    up = density_up(tau_x, tau_z)
    return -0.5 * np.sum(up * scf.hf.get_jk(mol, up)[1])


def semilocal_energy(functional):
    def energy(tau_x, tau_z):
        pair = np.array([density_up(tau_x, tau_z), density_down])
        return dft.numint.NumInt().nr_uks(mol, ion.grids, functional, pair)[1]
    return energy


def stiffness(energy, size=0.1, axis="x"):
    """Coefficient S in energy = constant - S*tau^2, even part only."""
    point = (size, 0.0) if axis == "x" else (0.0, size)
    plus, minus = energy(*point), energy(-point[0], -point[1])
    return -(plus + minus - 2 * energy(0.0, 0.0)) / (2 * size**2)


dm_aa = np.outer(orb_a, orb_a)
dm_ab = 0.5 * (np.outer(orb_a, orb_b) + np.outer(orb_b, orb_a))
coulomb_aa = scf.hf.get_jk(mol, dm_aa)[0]
coulomb_ab = scf.hf.get_jk(mol, dm_ab)[0]
U = orb_a @ coulomb_aa @ orb_a
U_prime = orb_b @ coulomb_aa @ orb_b
J = orb_a @ coulomb_ab @ orb_b
S_hartree, S_fock = stiffness(hartree_energy), stiffness(fock_energy)
S_x = stiffness(semilocal_energy("pbe,"))
S_c = stiffness(semilocal_energy(",pbe"))
S_xc_full = stiffness(semilocal_energy("pbe,pbe"), 0.5)
S_xc_z = stiffness(semilocal_energy("pbe,pbe"), 0.1, "z")
S_lda = stiffness(semilocal_energy("lda,vwn"))
assert abs(U_prime - (U - 2 * J)) < 1e-6
assert abs(S_hartree + 2 * J) < 1e-5
assert abs(S_fock - (U - J)) < 1e-5
assert abs(S_xc_z - S_x - S_c) < 0.03 * abs(S_x + S_c)
assert abs(S_xc_full - S_x - S_c) < 0.05 * S_fock
assert abs(S_x + S_c + S_hartree) < 0.1 * S_fock


def electronic_coupling(fraction):
    return d_weight_squared * (fraction * S_fock + (1 - fraction) * S_x
                               + S_c + S_hartree)


# ---------- shared oxygens: explicit elimination on a 4 x 4 cluster ----------
bond_axes = np.array([[-np.sqrt(3) / 2, 0, -0.5], [np.sqrt(3) / 2, 0, -0.5]])


def lattice_gain(direction, staggered):
    """Energy gain per site for unit pseudospin amplitude."""
    force = np.zeros((4, 4, 2))
    for i in range(4):
        for j in range(4):
            sign = (-1) ** (i + j) if staggered else 1
            for b, (di, dj) in enumerate(((1, 0), (0, 1))):
                pull = oxygen_coupling * sign * (bond_axes[b] @ direction)
                force[i, j, b] += pull
                force[(i - di) % 4, (j - dj) % 4, b] -= pull
    hessian = 2 * spring * np.eye(force.size)
    shift = np.linalg.solve(hessian, force.ravel())
    return -(0.5 * shift @ hessian @ shift - force.ravel() @ shift) / 16


lattice_coupling = 3 * oxygen_coupling**2 / (2 * spring)
x_axis, z_axis = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
assert np.isclose(lattice_gain(x_axis, True), lattice_coupling)
assert np.isclose(lattice_gain(z_axis, True), lattice_coupling / 3)
assert abs(lattice_gain(x_axis, False)) < 1e-14

# ---------- closed-form bands and self-consistency (unit: hopping) ----------


def ordered_bands(cos_x, cos_y, delta):
    """Two positive energies and their derivatives with respect to delta."""
    s, d = np.abs(cos_x + cos_y), cos_x - cos_y
    R = np.sqrt((s**2 + 3 * d**2 + delta**2) / 4)
    energies, slopes = [], []
    for sign in (1, -1):
        E = np.sqrt((s + sign * R)**2 + 0.75 * delta**2)
        energies.append(E)
        slopes.append((sign * (s + sign * R) * delta / (4 * R)
                       + 0.75 * delta) / E)
    return energies, slopes


nodes, node_weights = np.polynomial.legendre.leggauss(240)


def order_per_field(delta):
    """m/Delta by quadrature, with points crowded at the Fermi lines."""
    scale = min(delta, 1.0)
    u_max = np.arcsinh(np.pi / (2 * scale))
    offset = scale * np.sinh(u_max * nodes)
    weight = node_weights * u_max * scale * np.cosh(u_max * nodes) / np.pi
    cosine = -np.sin(offset)
    slopes = ordered_bands(cosine[:, None], cosine[None, :], delta)[1]
    return weight @ (slopes[0] + slopes[1]) @ weight / (4 * delta)


small_field = 1e-6
log_slope = (order_per_field(small_field)
             - order_per_field(10 * small_field)) / np.log(10)
assert abs(log_slope * 2 * np.pi - 1) < 2e-3
prefactor = small_field * np.exp(2 * np.pi * order_per_field(small_field))


def solve_order(coupling):
    """Return m and Delta/hopping for a coupling in hartree."""
    ratio = coupling / hopping
    if ratio <= 0:
        return 0.0, 0.0
    if ratio * order_per_field(small_field) < 1:
        delta = prefactor * np.exp(-2 * np.pi / ratio)
    else:
        delta = np.exp(brentq(
            lambda y: ratio * order_per_field(np.exp(y)) - 1,
            np.log(small_field), np.log(ratio + 1)))
    return delta / ratio, delta


def band_gap(delta):
    if delta <= 2 * np.sqrt(3):
        return np.sqrt(3) * delta
    R = np.sqrt(1 + delta**2 / 4)
    return 2 * np.sqrt((R - 2)**2 + 0.75 * delta**2)


pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
projectors = [(np.eye(2) + np.tensordot(axis, pauli, 1)) / 2
              for axis in bond_axes]


def hopping_matrix(kx, ky):
    return -2 * (np.cos(kx)[:, None, None] * projectors[0]
                 + np.cos(ky)[:, None, None] * projectors[1])


def two_site_matrix(h, field_a, field_b):
    matrix = np.zeros((len(h), 4, 4), complex)
    matrix[:, :2, 2:] = h
    matrix[:, 2:, :2] = h
    matrix[:, :2, :2] = field_a
    matrix[:, 2:, 2:] = field_b
    return matrix


line = np.linspace(0, np.pi, 101)
mesh_x, mesh_y = [a.ravel() for a in np.meshgrid(line, line)]
for trial in (0.7, 2.0, 5.0):
    matrix = two_site_matrix(hopping_matrix(mesh_x, mesh_y),
                             -trial * pauli[0], trial * pauli[0])
    spectrum = np.linalg.eigvalsh(matrix)
    upper, lower = ordered_bands(np.cos(mesh_x), np.cos(mesh_y), trial)[0]
    formula = np.sort(np.array([-upper, -lower, lower, upper]).T, axis=1)
    assert np.max(np.abs(spectrum - formula)) < 1e-6
    diagonalized_gap = spectrum[:, 2].min() - spectrum[:, 1].max()
    assert abs(diagonalized_gap - band_gap(trial)) < 2e-3

# ---------- unrestricted mean field from random orbital states ----------


def mean_field(fraction, seed, n_k):
    grid = 2 * np.pi * np.arange(n_k) / n_k
    kx, ky = [a.ravel() for a in np.meshgrid(grid, grid[:n_k // 2])]
    h = hopping * hopping_matrix(kx, ky)
    in_plane = electronic_coupling(fraction)
    complex_part = d_weight_squared * fraction * (U - 3 * J)
    couplings = np.array([in_plane, complex_part, in_plane])
    tau = np.random.default_rng(seed).uniform(-0.28, 0.28, (2, 3))
    for _ in range(400):
        field = -2 * couplings * tau
        lattice = bond_axes.T @ (bond_axes @ (tau[0] - tau[1]))
        lattice *= oxygen_coupling**2 / spring
        field = field + np.array([-lattice, lattice])
        local = [np.tensordot(f, pauli, 1) / 2 for f in field]
        levels, states = np.linalg.eigh(two_site_matrix(h, *local))
        mu = brentq(lambda x: expit((x - levels) / thermal_energy).sum()
                    / len(h) - 2, levels.min() - 1, levels.max() + 1)
        filling = expit((mu - levels) / thermal_energy)
        rho = np.tensordot(states * filling[:, None, :], states.conj(),
                           axes=([0, 2], [0, 2])) / len(h)
        blocks = [rho[:2, :2], rho[2:, 2:]]
        new = np.array([[np.trace(b @ p).real / 2 for p in pauli]
                        for b in blocks])
        energy = ((levels * filling).sum() / len(h)
                  - 0.5 * np.sum(field * tau)) / 2
        change = np.max(np.abs(new - tau))
        tau = new
        if change < 1e-7:
            break
    assert change < 1e-4
    return energy, tau, [np.trace(b).real for b in blocks]


semilocal_runs = [mean_field(0.0, seed, 48) for seed in (1, 2)]
semilocal_tau = max(np.max(np.abs(run[1])) for run in semilocal_runs)
assert semilocal_tau < 1e-3
hybrid_run = min((mean_field(0.25, seed, 20) for seed in (1, 2, 3, 4)),
                 key=lambda run: run[0])
hybrid_tau, hybrid_charge = hybrid_run[1], hybrid_run[2]

cases = {}
for name, fraction in (("PBE", 0.0), ("PBE0", 0.25)):
    for oxygen, extra in (("rigid", 0.0), ("relaxed", lattice_coupling)):
        coupling = electronic_coupling(fraction) + extra
        m, delta = solve_order(coupling)
        cases[name, oxygen] = (coupling, m, delta, hopping * band_gap(delta))
hybrid_coupling, hybrid_m, hybrid_delta, hybrid_gap = cases["PBE0", "relaxed"]
assert abs(abs(hybrid_tau[0, 0]) - hybrid_m) < 2e-3
assert abs(hybrid_tau[0, 0] + hybrid_tau[1, 0]) < 2e-3
assert np.max(np.abs(hybrid_tau[:, 1:])) < 5e-3
assert np.max(np.abs(np.array(hybrid_charge) - 1)) < 1e-3
assert cases["PBE", "relaxed"][3] < thermal_energy
assert cases["PBE0", "rigid"][3] > 20 * thermal_energy

# ---------- zero temperature without perfect nesting ----------
mid = (np.arange(300) + 0.5) * np.pi / 300
mid_x, mid_y = [a.ravel() for a in np.meshgrid(mid, mid)]
band_shift = -2 * third_hopping * (np.cos(2 * mid_x) + np.cos(2 * mid_y))


def constrained_energy(delta, coupling):
    """Energy per site at the m produced by a staggered field, and the gap."""
    E, slope = ordered_bands(np.cos(mid_x), np.cos(mid_y), delta)
    levels = np.concatenate([band_shift + E[0], band_shift + E[1],
                             band_shift - E[0], band_shift - E[1]])
    slopes = np.concatenate([slope[0], slope[1], -slope[0], -slope[1]])
    half = len(levels) // 2
    filled = np.argpartition(levels, half)[:half]
    cells = 2 * len(mid_x)
    m = -slopes[filled].sum() / (2 * cells)
    energy = levels[filled].sum() / cells + 2 * delta * m
    gap = (band_shift + E[1]).min() - (band_shift - E[1]).max()
    return energy - coupling / hopping * m**2, gap


fields = np.geomspace(0.05, 6, 14)
semilocal_coupling = cases["PBE", "relaxed"][0]
metal_reference = constrained_energy(0.0, semilocal_coupling)[0]
semilocal_cost = [constrained_energy(f, semilocal_coupling)[0]
                  - metal_reference for f in fields]
assert min(semilocal_cost) > 0
hybrid_energy, non_nested_gap = constrained_energy(hybrid_delta,
                                                   hybrid_coupling)
hybrid_gain = hybrid_energy - constrained_energy(0.0, hybrid_coupling)[0]
assert hybrid_gain < 0 and non_nested_gap > 0

# ---------- numbers ----------
print("Mn3+ ion, PBE orbitals, def2-TZVP")
print(f"U = {U:.5f} hartree")
print(f"U' = {U_prime:.5f} hartree")
print(f"J = {J:.5f} hartree")
print("Coefficients S in energy = constant - S*tau^2:")
print(f"  Hartree: {S_hartree:.5f} hartree")
print(f"  Fock exchange: {S_fock:.5f} hartree")
print(f"  PBE exchange: {S_x:.5f} hartree")
print(f"  PBE correlation: {S_c:.5f} hartree")
print(f"  PBE xc, tau = 0.1: {S_x + S_c:.5f} hartree")
print(f"  PBE xc, tau = 0.5: {S_xc_full:.5f} hartree")
print(f"  Hartree + PBE xc: {S_hartree + S_x + S_c:.5f} hartree")
print(f"  Hartree + LDA xc: {S_hartree + S_lda:.5f} hartree")
print(f"Hopping t = {hopping:.3f} hartree")
print(f"Squared d weight = {d_weight_squared:.2f}")
print(f"Oxygen spring K = {spring:.3f} hartree/bohr^2")
print(f"Oxygen coupling g = {oxygen_coupling:.3f} hartree/bohr")
print(f"Lattice coupling I_JT = {lattice_coupling:.6f} hartree")
print(f"Thermal energy = {thermal_energy:.4f} hartree"
      f" = {thermal_energy * HARTREE_K:.0f} K")
print(f"Log slope times 2 pi t = {log_slope * 2 * np.pi:.5f}")
print(f"Weak-coupling prefactor W/t = {prefactor:.4f}")
for (name, oxygen), (coupling, m, delta, gap) in cases.items():
    print(f"{name}, {oxygen} oxygens:")
    print(f"  I = {coupling:.5f} hartree, m = {m:.3e}")
    print(f"  Delta/t = {delta:.3e}, gap = {gap:.3e} hartree"
          f" = {gap * HARTREE_EV:.3e} eV")
for name in ("PBE", "PBE0"):
    move = np.sqrt(3) * oxygen_coupling * cases[name, "relaxed"][1]
    move /= 2 * spring
    print(f"{name} oxygen shift = {move:.3e} bohr"
          f" = {move * BOHR_ANGSTROM:.3e} angstrom")
print("Scan of Fock fraction, relaxed oxygens:")
for fraction in (0.05, 0.10, 0.15, 0.20, 0.25, 0.35):
    coupling = electronic_coupling(fraction) + lattice_coupling
    m, delta = solve_order(coupling)
    print(f"  {fraction:.2f}: I = {coupling:.5f} hartree, m = {m:.4f},"
          f" gap = {hopping * band_gap(delta):.5f} hartree")
print(f"Random-start PBE: largest |tau| = {semilocal_tau:.1e}")
print(f"Random-start PBE0: tau_x = {hybrid_tau[0, 0]:.4f},"
      f" {hybrid_tau[1, 0]:.4f}")
print(f"Third-neighbour hopping = {third_hopping * hopping:.4f} hartree")
print(f"  PBE: smallest ordering cost ="
      f" {min(semilocal_cost) * hopping:.2e} hartree/site")
print(f"  PBE0: ordering energy = {hybrid_gain * hopping:.5f} hartree/site")
print(f"  PBE0: gap at the same Delta ="
      f" {non_nested_gap * hopping:.5f} hartree")
print("checks complete")
```

Output:

```
Mn3+ ion, PBE orbitals, def2-TZVP
U = 0.94946 hartree
U' = 0.86264 hartree
J = 0.04341 hartree
Coefficients S in energy = constant - S*tau^2:
  Hartree: -0.08683 hartree
  Fock exchange: 0.90605 hartree
  PBE exchange: 0.07534 hartree
  PBE correlation: -0.00527 hartree
  PBE xc, tau = 0.1: 0.07008 hartree
  PBE xc, tau = 0.5: 0.07040 hartree
  Hartree + PBE xc: -0.01675 hartree
  Hartree + LDA xc: -0.03158 hartree
Hopping t = 0.020 hartree
Squared d weight = 0.50
Oxygen spring K = 0.100 hartree/bohr^2
Oxygen coupling g = 0.025 hartree/bohr
Lattice coupling I_JT = 0.009375 hartree
Thermal energy = 0.0010 hartree = 316 K
Log slope times 2 pi t = 1.00000
Weak-coupling prefactor W/t = 8.7206
PBE, rigid oxygens:
  I = -0.00838 hartree, m = 0.000e+00
  Delta/t = 0.000e+00, gap = 0.000e+00 hartree = 0.000e+00 eV
PBE, relaxed oxygens:
  I = 0.00100 hartree, m = 4.097e-53
  Delta/t = 2.046e-54, gap = 7.089e-56 hartree = 1.929e-54 eV
PBE0, rigid oxygens:
  I = 0.09546 hartree, m = 4.258e-01
  Delta/t = 2.032e+00, gap = 7.040e-02 hartree = 1.916e+00 eV
PBE0, relaxed oxygens:
  I = 0.10484 hartree, m = 4.380e-01
  Delta/t = 2.296e+00, gap = 7.954e-02 hartree = 2.164e+00 eV
PBE oxygen shift = 8.870e-54 bohr = 4.694e-54 angstrom
PBE0 oxygen shift = 9.484e-02 bohr = 5.018e-02 angstrom
Scan of Fock fraction, relaxed oxygens:
  0.05: I = 0.02177 hartree, m = 0.0249, gap = 0.00094 hartree
  0.10: I = 0.04253 hartree, m = 0.2066, gap = 0.01522 hartree
  0.15: I = 0.06330 hartree, m = 0.3412, gap = 0.03741 hartree
  0.20: I = 0.08407 hartree, m = 0.4054, gap = 0.05904 hartree
  0.25: I = 0.10484 hartree, m = 0.4380, gap = 0.07954 hartree
  0.35: I = 0.14637 hartree, m = 0.4677, gap = 0.11859 hartree
Random-start PBE: largest |tau| = 3.5e-09
Random-start PBE0: tau_x = -0.4380, 0.4380
Third-neighbour hopping = 0.0010 hartree
  PBE: smallest ordering cost = 3.31e-05 hartree/site
  PBE0: ordering energy = -0.00866 hartree/site
  PBE0: gap at the same Delta = 0.07481 hartree
checks complete
```
